# Why Equal Barrier Transmission Allows Unequal Currents Under Voltage Reversal: a numerical check

```python
"""
Result under test: a static barrier has equal transmission from left and right at
one total energy, but reversing the voltage V changes the barrier itself, so the
current magnitudes |J(V)| and |J(-V)| of an asymmetric film can differ.

Symbols: phi_left, phi_right = barrier heights above the electrode Fermi levels (eV)
         d = film thickness (nm); V = voltage of right electrode relative to left (V)
         E = energy measured from midway between the two Fermi levels (eV)
         T = transmitted flux / incident flux; t = transmitted amplitude
         J > 0 = net electron flow from left to right (A/cm2)
         S = tunnelling exponent at the injecting Fermi level, T ~ exp(-S)
Masses are in units of the free-electron mass, which is used in the electrodes.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import airy, digamma, expit

C = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18          # 2m/hbar^2 in 1/(eV nm^2)
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0) in eV nm
PREF = sc.e * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * sc.e**2 * 1e-4  # A/cm2/eV^2
KB = sc.k / sc.e                                    # eV/K
MB = 0.5            # barrier mass
EF = 8.0            # electrode Fermi energy above its band bottom, eV
EPS_OPT = 2.1       # fast relative permittivity, for image forces
EPS_STATIC = 3.9    # static relative permittivity, for trapped charge
THICK = (3.2, 3.8, 10.0)
THIN = (3.2, 3.8, 3.0)


def image_energy(x, d):
    """Image energy of an electron between two metal planes, eV."""
    return COULOMB / (4 * EPS_OPT * d) * (
        2 * np.euler_gamma + digamma(x / d) + digamma(1 - x / d))


def profile(film, V, n=800, image=False, sheet=0.0):
    """Barrier in n slices, slice width, and the two electrode band bottoms."""
    phi_left, phi_right, d = film
    x = (np.arange(n) + 0.5) * d / n
    tilt = V * (0.5 - x / d)
    U = phi_left + (phi_right - phi_left) * x / d + tilt
    # negative sheet charge (electrons per nm^2) in the middle of the film
    U = U + 4 * np.pi * COULOMB * sheet / (2 * EPS_STATIC) * np.minimum(x, d - x)
    if image:
        U = np.maximum(U + image_energy(x, d), tilt - EF)
    return U, d / n, V / 2 - EF, -V / 2 - EF


def transmit(E, U, h, bottom_in, bottom_out, shift=0.0):
    """Integrate back from a unit outgoing wave; return amplitude t and T."""
    k_in, k_out = np.sqrt(C * (E - bottom_in)), np.sqrt(C * (E - bottom_out))
    psi, chi = 1.0 + 0j, 1j * k_out          # chi = psi'/mass is continuous
    for u in U[::-1]:
        q = np.sqrt(C * MB * (E - u - shift) + 0j)
        c, s = np.cos(q * h), np.sin(q * h) / q
        psi, chi = c * psi - MB * s * chi, c * chi + q * q * s * psi / MB
    t = 2 / (psi + chi / (1j * k_in))
    return t, k_out / k_in * np.abs(t)**2


def both_ways(E, U, h, bottom_left, bottom_right):
    """(t, T) for incidence from the left and for incidence from the right."""
    return (transmit(E, U, h, bottom_left, bottom_right),
            transmit(E, U[::-1], h, bottom_right, bottom_left))


def airy_transmission(E, film, V):
    """Left-to-right T of the straight-line barrier from Airy functions."""
    phi_left, phi_right, d = film
    top, F = phi_left + V / 2, (phi_left - phi_right + V) / d
    k_in, k_out = np.sqrt(C * (E - V / 2 + EF)), np.sqrt(C * (E + V / 2 + EF))
    a = np.cbrt(C * MB * F)
    ai, aip, bi, bip = airy(a * ((top - E) / F - d))
    g = -1j * MB * k_out / a
    ca, cb = np.pi * (bip - bi * g), np.pi * (ai * g - aip)
    ai, aip, bi, bip = airy(a * (top - E) / F)
    psi, chi = ca * ai + cb * bi, -a * (ca * aip + cb * bip) / MB
    return k_out / k_in / abs((psi + chi / (1j * k_in)) / 2)**2


def panels(low, high, width, order):
    """Composite Gauss-Legendre nodes and weights."""
    y, w = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(low, high, int(round((high - low) / width)) + 1)
    half = np.diff(edges) / 2
    mid = edges[:-1] + half
    return (mid[:, None] + half[:, None] * y).ravel(), (half[:, None] * w).ravel()


def streams(film, V, temp=300.0, **options):
    """Currents carried by electrons from the left and from the right."""
    kT = KB * temp
    E, w = panels(abs(V) / 2 - 4, abs(V) / 2 + 1, 0.1, 6)
    (_, T_lr), (_, T_rl) = both_ways(E, *profile(film, V, **options))
    supply_left = kT * np.logaddexp(0, (V / 2 - E) / kT)
    supply_right = kT * np.logaddexp(0, (-V / 2 - E) / kT)
    return PREF * np.sum(w * T_lr * supply_left), PREF * np.sum(w * T_rl * supply_right)


def current(film, V, **options):
    left, right = streams(film, V, **options)
    return left - right


def ratio(film, V, **options):
    return current(film, V, **options) / -current(film, -V, **options)


def current_transverse(film, V, coupled):
    """Double integral over normal and transverse energy at 300 K.
    coupled=1 keeps the transverse wave number in the lighter-mass barrier."""
    kT = KB * 300
    E, w = panels(abs(V) / 2 - 4, abs(V) / 2 + 1, 0.1, 6)
    Ep, wp = panels(0, 0.8, 0.1, 4)
    E, Ep = E[None, :], Ep[:, None]
    _, T = transmit(E, *profile(film, V, n=400), shift=coupled * Ep * (1 / MB - 1))
    df = expit((V / 2 - E - Ep) / kT) - expit((-V / 2 - E - Ep) / kT)
    return PREF * np.sum(wp[:, None] * w[None, :] * T * df)


def heights(film, V):
    """Injector height, exit height (from injecting Fermi level), and slope."""
    a, other = (film[0], film[1]) if V > 0 else (film[1], film[0])
    b = other - abs(V)
    return a, b, (a - b) / film[2]


def exponent(film, V):
    a, b, F = heights(film, V)
    return 4 / 3 * np.sqrt(C * MB) * (a**1.5 - max(b, 0)**1.5) / F


# ---- reciprocity, on a rough random profile and on the biased films ----
rng = np.random.default_rng(3)
rough = rng.uniform(-1, 5, 60) + np.linspace(0, 3, 60)
E_test = np.linspace(0.3, 6, 25)
(t1, T1), (t2, T2) = both_ways(E_test, rough, 0.03, -2.0, -7.0)
assert np.allclose(T1, T2, rtol=1e-8)
v_left, v_right = np.sqrt(E_test + 2), np.sqrt(E_test + 7)
assert np.allclose(v_left * t2, v_right * t1, rtol=1e-8)
assert np.max(np.abs(np.abs(t1)**2 / np.abs(t2)**2 - 1)) > 0.1
for film, V in ((THICK, 8.0), (THICK, -8.0), (THIN, 1.5), (THIN, -1.5)):
    for E0 in (abs(V) / 2 - 0.5, abs(V) / 2):
        (_, Ta), (_, Tb) = both_ways(E0, *profile(film, V))
        reference = airy_transmission(E0, film, V)
        # slicing a straight slope leaves a small second-order error
        assert abs(Ta / reference - 1) < 2e-3 and abs(Tb / reference - 1) < 2e-3

# ---- equilibrium, symmetric control, small-voltage law ----
eq_left, eq_right = streams(THIN, 0.0)
assert abs(eq_left / eq_right - 1) < 1e-8
sym_thick, sym_thin = ratio((3.5, 3.5, 10.0), 8.0), ratio((3.5, 3.5, 3.0), 1.5)
assert abs(sym_thick - 1) < 1e-7 and abs(sym_thin - 1) < 1e-7
even = [current(THIN, v) + current(THIN, -v) for v in (0.05, 0.1)]
even_growth = even[1] / even[0]
assert abs(even_growth - 4) < 0.3      # quadratic, plus small higher even powers

# ---- exponent formula against quadrature ----
for film, V in ((THICK, 8.0), (THICK, -8.0), (THIN, 1.5), (THIN, -1.5)):
    a, b, F = heights(film, V)
    end = min(film[2], a / F)
    S_num = 2 * quad(lambda x: np.sqrt(C * MB * max(a - F * x, 0)), 0, end)[0]
    assert abs(S_num / exponent(film, V) - 1) < 1e-6

# ---- main currents ----
Jp, Jm = current(THICK, 8.0), current(THICK, -8.0)
Sp, Sm = exponent(THICK, 8.0), exponent(THICK, -8.0)
R_thick = Jp / -Jm
# factors outside the exponential, with interference at the exit, may shift
# the logarithm by several tenths
assert R_thick > 1 and abs(np.log(R_thick) - (Sm - Sp)) < 0.8
jp, jm = current(THIN, 1.5), current(THIN, -1.5)
sp, sm = exponent(THIN, 1.5), exponent(THIN, -1.5)
R_thin = jp / -jm
assert R_thin < 1 and sp > sm
mean = (THIN[0] + THIN[1] - 1.5) / 2
ds_series = np.sqrt(C * MB * mean) * 3.0 * 1.5 * 0.6 / (12 * mean**2)
assert abs(ds_series / (sp - sm) - 1) < 0.1
pl, pr = THICK[0]**1.5, THICK[1]**1.5
V_equal = (THICK[1] - THICK[0]) * (pr + pl) / (pr - pl)
assert abs(exponent(THICK, V_equal) / exponent(THICK, -V_equal) - 1) < 1e-9
R4, R6 = ratio(THICK, 4.0), ratio(THICK, 6.0)
assert R4 < 1 < R6

# ---- supply function and neglected effects ----
assert abs(current_transverse(THICK, 8.0, 0) / Jp - 1) < 0.01
Jp_tr, Jm_tr = current_transverse(THICK, 8.0, 1), current_transverse(THICK, -8.0, 1)
n = np.arange(1, 200001)
x0, d0 = 3.0, 10.0
image_sum = -COULOMB / (2 * EPS_OPT) * (
    1 / (2 * x0) + np.sum(n * d0 / ((n * d0)**2 - x0**2) - 1 / (n * d0)))
assert abs(image_sum / image_energy(x0, d0) - 1) < 1e-6
Jp_im, Jm_im = (current(THICK, v, image=True) for v in (8.0, -8.0))
Jp_hot, Jm_hot = (current(THICK, v, temp=400.0) for v in (8.0, -8.0))
SHEET = 1e12                                   # trapped electrons per cm2
Jp_ch, Jm_ch = (current(THICK, v, sheet=SHEET * 1e-14) for v in (8.0, -8.0))
for up, down in ((Jp_tr, Jm_tr), (Jp_im, Jm_im), (Jp_hot, Jm_hot), (Jp_ch, Jm_ch)):
    assert up / -down > 1
TRAPS, ATTEMPT = 1e10, 1e13                    # per cm2, per s
trap_p, trap_m = (sc.e * TRAPS * ATTEMPT * np.exp(-S / 2) / 2 for S in (Sp, Sm))

# ---- numbers for the text ----
print(f"Barriers left, right: {THICK[0]}, {THICK[1]} eV; barrier mass {MB}")
print(f"Electrode Fermi energy: {EF} eV; temperature 300 K")
print(f"Supply prefactor A: {PREF:.3e} A/cm2/eV^2")
print("--- 10 nm film, +8 V and -8 V ---")
(tl, Tl), (tr, Tr) = both_ways(4.0, *profile(THICK, 8.0))
(_, Ul), (_, Ur) = both_ways(4.0, *profile(THICK, -8.0))
print(f"T at E=4 eV, +8 V, from left:  {Tl:.4e}")
print(f"T at E=4 eV, +8 V, from right: {Tr:.4e}")
print(f"|t|^2 there, from left, right: {abs(tl)**2:.3e}, {abs(tr)**2:.3e}")
if_closed = 4.0 - (-(-8.0) / 2 - EF)
print(f"Right-side kinetic energy at E=4 eV, -8 V: {if_closed:.1f} eV")
print(f"T at E=4 eV, -8 V, from left:  {Ul:.4e}")
print(f"T at E=4 eV, -8 V, from right: {Ur:.4e}")
print(f"Film field +8 V, -8 V: {10*heights(THICK,8.)[2]:.2f}, "
      f"{10*heights(THICK,-8.)[2]:.2f} MV/cm (sizes)")
print(f"Exponent S +8 V, -8 V: {Sp:.2f}, {Sm:.2f}")
print(f"exp(S difference): {np.exp(Sm-Sp):.1f}")
print(f"J(+8 V): {Jp:.3e} A/cm2")
print(f"J(-8 V): {Jm:.3e} A/cm2")
print(f"Ratio J(+8)/|J(-8)|: {R_thick:.1f}")
print(f"Equal-exponent voltage: {V_equal:.2f} V")
print(f"Ratio at 4 V, 6 V: {R4:.3f}, {R6:.2f}")
print(f"J(+4 V), 10 nm: {current(THICK, 4.0):.1e} A/cm2")
print(f"Symmetric 3.5 eV film, ratio at 8 V: {sym_thick:.6f}")
print("--- 3 nm film, +1.5 V and -1.5 V ---")
print(f"Film field +1.5 V, -1.5 V: {10*heights(THIN,1.5)[2]:.2f}, "
      f"{10*heights(THIN,-1.5)[2]:.2f} MV/cm (sizes)")
print(f"Exponent S +1.5 V, -1.5 V: {sp:.3f}, {sm:.3f}")
print(f"S difference, full and short formula: {sp-sm:.3f}, {ds_series:.3f}")
print(f"J(+1.5 V): {jp:.3e} A/cm2")
print(f"J(-1.5 V): {jm:.3e} A/cm2")
print(f"Ratio J(+1.5)/|J(-1.5)|: {R_thin:.3f}")
print(f"Ratio from exponent alone: {np.exp(sm-sp):.3f}")
print(f"Ratio at 0.1 V: {ratio(THIN, 0.1):.4f}")
print(f"Even part of J, 0.1 V over 0.05 V: {even_growth:.3f}")
print(f"Zero-bias stream each way: {eq_left:.4e}, {eq_right:.4e} A/cm2")
_, T_same_left = transmit(0.75, *profile(THIN, 1.5))
U, h, bl, br = profile(THIN, 1.5)
_, T_same_right = transmit(-0.75, U[::-1], h, br, bl)
assert T_same_left > 10 * T_same_right
print(f"+1.5 V, kinetic energy 8 eV, T from left:  {T_same_left:.3e}")
print(f"+1.5 V, kinetic energy 8 eV, T from right: {T_same_right:.3e}")
print("--- neglected effects, 10 nm, 8 V: J factor at +8, -8; new ratio ---")
for name, up, down in (("Image force", Jp_im, Jm_im),
                       ("Transverse motion", Jp_tr, Jm_tr),
                       ("400 K", Jp_hot, Jm_hot),
                       ("1e12/cm2 mid-film electrons", Jp_ch, Jm_ch)):
    print(f"{name}: {up/Jp:.3g}, {down/Jm:.3g}; {up/-down:.1f}")
print(f"Trap path: {TRAPS:.0e} traps/cm2, attempt rate {ATTEMPT:.0e} /s")
print(f"Trap-path J at +8, -8 V, if each sign has traps at the depth that halves its S: {trap_p:.1e}, {trap_m:.1e} A/cm2 (sizes)")
print(f"Trap path over clean current, +8 V: {trap_p/Jp:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
Barriers left, right: 3.2, 3.8 eV; barrier mass 0.5
Electrode Fermi energy: 8.0 eV; temperature 300 K
Supply prefactor A: 1.618e+10 A/cm2/eV^2
--- 10 nm film, +8 V and -8 V ---
T at E=4 eV, +8 V, from left:  1.2682e-16
T at E=4 eV, +8 V, from right: 1.2682e-16
|t|^2 there, from left, right: 8.967e-17, 1.793e-16
Right-side kinetic energy at E=4 eV, -8 V: 8.0 eV
T at E=4 eV, -8 V, from left:  1.4382e-18
T at E=4 eV, -8 V, from right: 1.4382e-18
Film field +8 V, -8 V: 7.40, 8.60 MV/cm (sizes)
Exponent S +8 V, -8 V: 37.36, 41.60
exp(S difference): 69.4
J(+8 V): 9.506e-09 A/cm2
J(-8 V): -1.284e-10 A/cm2
Ratio J(+8)/|J(-8)|: 74.0
Equal-exponent voltage: 4.68 V
Ratio at 4 V, 6 V: 0.096, 23.12
J(+4 V), 10 nm: 1.5e-27 A/cm2
Symmetric 3.5 eV film, ratio at 8 V: 1.000000
--- 3 nm film, +1.5 V and -1.5 V ---
Film field +1.5 V, -1.5 V: 3.00, 7.00 MV/cm (sizes)
Exponent S +1.5 V, -1.5 V: 36.004, 35.819
S difference, full and short formula: 0.185, 0.179
J(+1.5 V): 3.762e-07 A/cm2
J(-1.5 V): -4.232e-07 A/cm2
Ratio J(+1.5)/|J(-1.5)|: 0.889
Ratio from exponent alone: 0.831
Ratio at 0.1 V: 0.9939
Even part of J, 0.1 V over 0.05 V: 4.047
Zero-bias stream each way: 4.7038e-09, 4.7038e-09 A/cm2
+1.5 V, kinetic energy 8 eV, T from left:  8.620e-16
+1.5 V, kinetic energy 8 eV, T from right: 1.391e-19
--- neglected effects, 10 nm, 8 V: J factor at +8, -8; new ratio ---
Image force: 15.4, 13.4; 84.8
Transverse motion: 0.5, 0.5; 74.0
400 K: 1.33, 1.36; 72.4
1e12/cm2 mid-film electrons: 0.268, 0.326; 60.8
Trap path: 1e+10 traps/cm2, attempt rate 1e+13 /s
Trap-path J at +8, -8 V, if each sign has traps at the depth that halves its S: 6.2e-05, 7.4e-06 A/cm2 (sizes)
Trap path over clean current, +8 V: 6.5e+03
ALL CHECKS PASSED
```
